# Choosing the k-mesh for the honeycomb antiferromagnetic threshold in mean field: a program that tests the result

```python
# Mean-field Hubbard model, half-filled honeycomb lattice, T = 0, hopping t = 1.
# Result under test: Neel order starts at U_c = 2 / <1/eps>, about 2.23 t, where
# eps = |1 + exp(ix) + exp(iy)| and < > is the Brillouin-zone average.
# m: staggered moment per site (hbar); Delta = U m: half of the band gap;
# L: number of k points along each reciprocal vector; U: on-site repulsion.
import itertools
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1, erfc


def structure_factor(L, shift=0.5):
    phase = np.exp(2j * np.pi * (np.arange(L) + shift) / L)
    return (1 + phase[:, None] + phase[None, :]).ravel()


def band(L, shift=0.5):
    return np.abs(structure_factor(L, shift))


def inverse_energy(eps, delta):
    return np.mean(1 / np.sqrt(eps**2 + delta**2))


def solve_gap(U, eps):
    return brentq(lambda d: U / 2 * inverse_energy(eps, d) - 1,
                  1e-9, U / 2, xtol=1e-14, rtol=1e-13)


# Reference average: inner angle done as a complete elliptic integral
def inner_average(y):
    c = np.cos(y) - np.sqrt(3) * np.sin(y)          # 2 cos(pi/3 + y)
    one_minus_c = 2 * np.sin(y / 2)**2 + np.sqrt(3) * np.sin(y)
    return 2 / np.pi * ellipkm1((one_minus_c / (1 + c))**2) / (1 + c)


left = quad(inner_average, -np.pi / 3, 0, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
right = quad(inner_average, 0, np.pi / 6, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
I_ref = 2 / np.pi * (left + right)
U_c = 2 / I_ref
print(f"reference <1/eps> = {I_ref:.8f} 1/t")
print(f"reference U_c = {U_c:.7f} t")

# Mesh extrapolation at zero gap
meshes = [12, 24, 48, 96, 192]
raw = np.array([inverse_energy(band(L), 0.0) for L in meshes])
for L, value in zip(meshes, raw):
    print(f"L = {L}: unextrapolated U_c = {2 / value:.6f} t")
level = raw.copy()
stages = []
for power in (1, 3, 5):
    level = (2**power * level[1:] - level[:-1]) / (2**power - 1)
    stages.append(level.copy())
first = stages[0]
order_ratio = (first[2] - first[1]) / (first[3] - first[2])
assert abs(order_ratio - 8) < 0.5
assert abs(stages[2][-1] - I_ref) < 1e-8
print(f"U_c from L = 12, 24 only, 1/L removed = {2 / first[0]:.6f} t")
print(f"U_c, four finest meshes, three powers removed = {2 / stages[2][-1]:.7f} t")
print(f"ratio of the last two changes after 1/L removal = {order_ratio:.3f}")


# Coefficient of 1/L from the two Dirac cones (Ewald splitting parameter eta)
def cone_sum(eta, reach=10):
    n = np.arange(-reach, reach + 1)
    a, b = np.meshgrid(n, n, indexing="ij")
    x, y = a + 0.5, b + 0.5
    r = np.sqrt(x * x + y * y - x * y)
    keep = (a != 0) | (b != 0)
    g1, g2 = a[keep], b[keep]
    q = np.sqrt(4 / 3 * (g1**2 + g2**2 + g1 * g2))
    root_det = np.sqrt(3) / 2
    near = np.sum(erfc(np.sqrt(eta) * r) / r)
    far = np.sum(np.cos(np.pi * (g1 + g2)) * erfc(np.pi * q / np.sqrt(eta)) / q)
    return near + (far - 2 * np.sqrt(np.pi / eta)) / root_det


Z = cone_sum(3.0)
assert abs(Z - cone_sum(5.0)) < 1e-10
measured_slope = meshes[-1] * (raw[-1] - I_ref)
assert abs(measured_slope - Z / np.pi) < 1e-3
print(f"regularised cone sum Z = {Z:.6f}")
print(f"1/L coefficient: cones {Z / np.pi:.5f}, mesh {measured_slope:.5f} 1/t")

# Exponential mesh convergence once a gap is open
fine = band(960)
test_gap, test_L = 0.1, 60
mesh_error = inverse_energy(band(test_L), test_gap) - inverse_energy(fine, test_gap)
cone_error = -2 / (np.pi * test_L) * np.exp(-2 * test_gap * test_L / np.sqrt(3))
assert abs(mesh_error / cone_error - 1) < 0.05
print(f"mesh error, Delta = {test_gap} t, L = {test_L}: {mesh_error:.3e} 1/t")
print(f"same from Poisson formula: {cone_error:.3e} 1/t")

# Linear term in the gap from the Dirac density of states
cone_dos = 2 / (np.sqrt(3) * np.pi)
slopes = [(I_ref - inverse_energy(fine, d)) / d for d in (0.02, 0.04)]
dos_measured = 2 * slopes[0] - slopes[1]
assert abs(dos_measured - cone_dos) < 2e-3
print(f"linear gap coefficient: cones {cone_dos:.5f}, mesh {dos_measured:.5f} 1/t^2")

# Second route to the transition: self-consistent gaps extrapolated to zero
U_near = np.array([2.26, 2.30, 2.34, 2.38])
gaps_near = np.array([solve_gap(U, fine) for U in U_near])
U_c_scf = np.polyfit(gaps_near, U_near, 3)[-1]
assert abs(U_c_scf - U_c) < 5e-4
for U, d in zip(U_near, gaps_near):
    print(f"U = {U:.2f} t: Delta = {d:.6f} t, m = {d / U:.6f} hbar")
print(f"U_c from these gaps, Delta -> 0: {U_c_scf:.5f} t")
linear_gap = 2 / cone_dos * (1 / U_c - 1 / U_near[0])
assert abs(linear_gap / gaps_near[0] - 1) < 0.1
print(f"linear-law Delta at U = {U_near[0]:.2f} t: {linear_gap:.6f} t")

# Slowing of plain iteration
U, d = U_near[0], gaps_near[0]
start = d * 1.001
after = U / 2 * start * inverse_energy(fine, start)
removed = 1 - (after - d) / (start - d)
assert abs(removed / (U / U_c - 1) - 1) < 0.1
print(f"error removed per plain step, U = {U:.2f} t: {removed:.5f}")
print(f"estimate U/U_c - 1 = {U / U_c - 1:.5f}")
print(f"plain steps per decimal digit = {-np.log(10) / np.log(1 - removed):.0f}")

# Two mesh traps: a mesh through the Dirac points, and a fixed shifted mesh
trap_L, trap_U = 24, 2.0
trap_eps = band(trap_L, 0.0)
trap_gap = solve_gap(trap_U, trap_eps)
regular = trap_eps > 1e-8
assert np.sum(~regular) == 2
I_regular = np.sum(1 / trap_eps[regular]) / trap_L**2
trap_formula = 2 / (trap_L**2 * (2 / trap_U - I_regular))
assert abs(trap_formula / trap_gap - 1) < 0.03
print(f"false Delta, unshifted L = {trap_L}, U = {trap_U} t: {trap_gap:.5f} t")
print(f"same from Dirac-point formula: {trap_formula:.5f} t")
coarse = band(12)
onset = 2 / raw[0]
root_ratio = (solve_gap(onset * (1 + 4e-4), coarse)
              / solve_gap(onset * (1 + 1e-4), coarse))
assert abs(root_ratio - 2) < 0.04
print(f"L = 12: gap ratio for 4-fold distance to onset = {root_ratio:.4f}")


# Unrestricted iteration of four densities by diagonalization
def unrestricted(U, L, mixing=0.5):
    f = structure_factor(L)
    n = np.array([[0.70, 0.35], [0.40, 0.55]])       # rows: spin, columns: A, B
    for step in range(1, 1501):
        H = np.zeros((2, L * L, 2, 2), complex)
        for spin in range(2):
            H[spin, :, 0, 0] = U * n[1 - spin, 0]
            H[spin, :, 1, 1] = U * n[1 - spin, 1]
            H[spin, :, 0, 1] = -f
            H[spin, :, 1, 0] = -f.conj()
        energy, vector = np.linalg.eigh(H)
        filled = np.zeros(energy.size)
        filled[np.argsort(energy.ravel(), kind="stable")[:energy.size // 2]] = 1
        filled = filled.reshape(energy.shape)
        new = np.einsum("skab,skb->sa", np.abs(vector)**2, filled) / L**2
        change = np.max(np.abs(new - n))
        n = (1 - mixing) * n + mixing * new
        if change < 1e-11:
            return n, step
    raise RuntimeError("density iteration did not converge")


for U in (2.0, 3.0):
    n, steps = unrestricted(U, 24)
    m = (n[0, 0] - n[1, 0] - n[0, 1] + n[1, 1]) / 4
    expected = solve_gap(U, band(24)) / U if U > U_c else 0.0
    assert abs(m - expected) < 1e-8
    assert np.max(np.abs(n.sum(axis=0) - 1)) < 1e-8
    assert np.max(np.abs(n.sum(axis=1) - 1)) < 1e-8
    print(f"unrestricted, L = 24, U = {U} t: |m| = {abs(m):.6f} hbar, {steps} steps")

# All spin and charge modes of an antiperiodic cluster of 6 x 6 cells
size = 6
sites = 2 * size**2
hop = np.zeros((sites, sites))
for i, j in itertools.product(range(size), repeat=2):
    for di, dj in ((0, 0), (1, 0), (0, 1)):
        sign = (-1)**((i + di) // size + (j + dj) // size)
        a = 2 * (i * size + j)
        b = 2 * (((i + di) % size) * size + (j + dj) % size) + 1
        hop[a, b] -= sign
        hop[b, a] -= sign
energy, orbital = np.linalg.eigh(hop)
half = sites // 2
pairs = np.einsum("io,ie->ioe", orbital[:, :half], orbital[:, half:])
denominator = energy[None, half:] - energy[:half, None]
pairs = (pairs / np.sqrt(denominator)).reshape(sites, -1)
modes, shapes = np.linalg.eigh(2 * pairs @ pairs.T)
neel = np.tile([1.0, -1.0], half) / np.sqrt(sites)
assert abs(modes[-1] - inverse_energy(band(size), 0.0) / 2) < 1e-10
assert abs(abs(neel @ shapes[:, -1]) - 1) < 1e-8
assert modes[0] > -1e-10
print(f"cluster, largest spin response = {modes[-1]:.6f} 1/t (Neel)")
print(f"cluster, next largest response = {modes[-2]:.6f} 1/t")


# Ordered state away from the transition, with its energy
def site_energy(U, delta):
    return -np.mean(np.sqrt(fine**2 + delta**2)) + delta**2 / U + U / 4


for U in (2.5, 3.0, 3.8):
    d = solve_gap(U, fine)
    assert site_energy(U, d) < min(site_energy(U, x) for x in (0, d - 0.02, d + 0.02))
    print(f"U = {U} t: m = {d / U:.5f} hbar, band gap = {2 * d:.5f} t")
d3 = solve_gap(3.0, fine)
ordering_gain = site_energy(3.0, 0.0) - site_energy(3.0, d3)
print(f"ordering energy at U = 3 t: {ordering_gain:.5f} t per site")

# Exact hexagon with three electrons of each spin
states = list(itertools.combinations(range(6), 3))
index = {state: k for k, state in enumerate(states)}
kinetic = np.zeros((20, 20))
occupation = np.zeros((20, 6))
for k, state in enumerate(states):
    occupation[k, list(state)] = 1
    for position, site in enumerate(state):
        for target in ((site + 1) % 6, (site - 1) % 6):
            if target not in state:
                rest = [s for s in state if s != site]
                passed = sum(s < target for s in rest)
                final = tuple(sorted(rest + [target]))
                kinetic[index[final], k] -= (-1)**(position + passed)
stagger = np.array([1, -1, 1, -1, 1, -1])
spin_part = occupation @ stagger
stagger_diag = (spin_part[:, None] - spin_part[None, :]).ravel()
double_diag = (occupation @ occupation.T).ravel()
kinetic_full = np.kron(kinetic, np.eye(20)) + np.kron(np.eye(20), kinetic)


def hexagon(U, field):
    H = kinetic_full + np.diag(U * double_diag - field * stagger_diag)
    values, vectors = np.linalg.eigh(H)
    return values[0], np.sum(vectors[:, 0]**2 * stagger_diag) / 12


ring_levels = np.abs(2 * np.cos(2 * np.pi * np.arange(6) / 6))
chi_free = np.mean(1 / ring_levels) / 2
field = 1e-3


def effective_U(U):
    return 1 / chi_free - field / hexagon(U, field)[1]


free_energy = hexagon(0.0, 0.0)[0]
assert abs(free_energy + np.sum(ring_levels)) < 1e-10
assert abs(hexagon(0.0, field)[1] / field - chi_free) < 1e-5
assert abs(effective_U(0.05) / 0.05 - 1) < 0.05
print(f"hexagon mean-field threshold = {1 / chi_free:.5f} t")
for U in (U_c, 3.0, 3.8):
    reduced = effective_U(U)
    assert 0 < reduced < U
    print(f"hexagon, U = {U:.3f} t: effective U = {reduced:.4f} t")
missed = (free_energy + 6 * 3.0 / 4 - hexagon(3.0, 0.0)[0]) / 6
assert missed > 0
print(f"hexagon, U = 3 t: energy missed by nonmagnetic mean field = {missed:.5f} t per site")
print("all good")
```

Output:

```
reference <1/eps> = 0.89644079 1/t
reference U_c = 2.2310453 t
L = 12: unextrapolated U_c = 2.327514 t
L = 24: unextrapolated U_c = 2.278354 t
L = 48: unextrapolated U_c = 2.254464 t
L = 96: unextrapolated U_c = 2.242695 t
L = 192: unextrapolated U_c = 2.236855 t
U_c from L = 12, 24 only, 1/L removed = 2.231228 t
U_c, four finest meshes, three powers removed = 2.2310453 t
ratio of the last two changes after 1/L removal = 7.842
regularised cone sum Z = -1.404474
1/L coefficient: cones -0.44706, mesh -0.44705 1/t
mesh error, Delta = 0.1 t, L = 60: -1.031e-05 1/t
same from Poisson formula: -1.040e-05 1/t
linear gap coefficient: cones 0.36755, mesh 0.36762 1/t^2
U = 2.26 t: Delta = 0.031222 t, m = 0.013815 hbar
U = 2.30 t: Delta = 0.073031 t, m = 0.031753 hbar
U = 2.34 t: Delta = 0.113460 t, m = 0.048487 hbar
U = 2.38 t: Delta = 0.152658 t, m = 0.064142 hbar
U_c from these gaps, Delta -> 0: 2.23105 t
linear-law Delta at U = 2.26 t: 0.031247 t
error removed per plain step, U = 2.26 t: 0.01300
estimate U/U_c - 1 = 0.01298
plain steps per decimal digit = 176
false Delta, unshifted L = 24, U = 2.0 t: 0.02170 t
same from Dirac-point formula: 0.02177 t
L = 12: gap ratio for 4-fold distance to onset = 2.0013
unrestricted, L = 24, U = 2.0 t: |m| = 0.000000 hbar, 332 steps
unrestricted, L = 24, U = 3.0 t: |m| = 0.222052 hbar, 139 steps
cluster, largest spin response = 0.411291 1/t (Neel)
cluster, next largest response = 0.320525 1/t
U = 2.5 t: m = 0.10563 hbar, band gap = 0.52813 t
U = 3.0 t: m = 0.22205 hbar, band gap = 1.33231 t
U = 3.8 t: m = 0.31977 hbar, band gap = 2.43023 t
ordering energy at U = 3 t: 0.01607 t per site
hexagon mean-field threshold = 2.40000 t
hexagon, U = 2.231 t: effective U = 1.5258 t
hexagon, U = 3.000 t: effective U = 1.7935 t
hexagon, U = 3.800 t: effective U = 1.9757 t
hexagon, U = 3 t: energy missed by nonmagnetic mean field = 0.15556 t per site
all good
```
